# Spin-orbit coupling in empirical pseudopotentials from core orthogonalization, fitted to germanium

**Q.** An empirical pseudopotential is smooth near the nucleus, where spin-orbit coupling is strong. How can its smooth wavefunctions know anything about that coupling?

**A.** Through orthogonality to the core. Let $H_0$ be the one-electron Hamiltonian without spin-orbit coupling and $|c\rangle$ its core states, with $H_0|c\rangle=E_c|c\rangle$. I write a valence state as

$$|\psi\rangle=(1-P)|\phi\rangle,\qquad P=\sum_c|c\rangle\langle c| ,$$

with $\phi$ smooth. Inserting this into $H_0\psi=E\psi$ gives

$$H_0\phi-\sum_cE_c|c\rangle\langle c|\phi\rangle=E\phi-E\sum_c|c\rangle\langle c|\phi\rangle ,$$

and collecting the core terms on the left,

$$\Big[H_0+\sum_c(E-E_c)|c\rangle\langle c|\Big]\phi=E\phi .$$

The added term is repulsive because $E>E_c$, and it offsets the deep potential. The empirical method replaces the whole bracket by kinetic energy plus a few fitted Fourier coefficients. The rapid oscillations removed from $\phi$ are still present in $\psi$, in the part $-P\phi$.

**Q.** The core levels are themselves split by spin-orbit coupling. Must $P$ not change too?

**A.** Not at first order, as long as $H_0$ is a fixed operator. The energy shift then needs the unperturbed state alone:

$$\delta E=\frac{\langle\psi|H_{so}|\psi\rangle}{\langle\psi|\psi\rangle}
=\frac{\langle\phi|(1-P)H_{so}(1-P)|\phi\rangle}{\langle\phi|(1-P)|\phi\rangle}.$$

The denominator uses $(1-P)^2=1-P$. For degenerate levels the numerator becomes a matrix. For fixed $H_0$, changes of the core functions enter the valence energy at second order. If $H_0$ is a self-consistent Hartree-Fock operator, its exchange part responds to the changed core already at first order. That response is left out here; for the 4p electron of the germanium ion treated below it would raise the coupling by about 10%, from 0.192 to 0.21 eV.

In atomic units, with $\alpha$ the fine-structure constant,

$$H_{so}=\xi(r)\,\mathbf L\cdot\mathbf S,\qquad \xi=\frac{\alpha^2}{2}\frac1r\frac{dV}{dr},\qquad \mathbf S=\frac{\boldsymbol\sigma}{2}.$$

Here $V$ is the electron's potential energy near one nucleus, taken as spherical. It rises outward, so $\xi>0$. I assume that cores on different atoms do not overlap, so each atom can be treated separately and the results added.

**Q.** Expanding the numerator gives four terms. Which of them produces the cross product?

**A.** All four do, in the p channel. They are

$$H_{so}-PH_{so}-H_{so}P+PH_{so}P .$$

Put the atom at the origin and normalize plane waves to the cell volume $\Omega$. The $l=1$ part of a plane wave is

$$\frac{1}{\sqrt\Omega}\,3i\,j_1(Kr)\,\hat{\mathbf K}\cdot\hat{\mathbf r}.$$

A real core p function is $c_{nj}=\sqrt{3/4\pi}\,\hat r_jR_n(r)$, with $j=x,y,z$. Define

$$B_n(K)=\int_0^\infty j_1(Kr)R_n(r)r^2dr .$$

Since $\int d\Omega_r\,\hat r_j\hat r_k=(4\pi/3)\delta_{jk}$, the overlap is

$$\langle c_{nj}|\mathbf K\rangle=\frac{1}{\sqrt\Omega}\sqrt{\frac{3}{4\pi}}\,(3i)\frac{4\pi}{3}\hat K_jB_n
=\frac{i\sqrt{12\pi}}{\sqrt\Omega}\,\hat K_jB_n(K).$$

Multiplying by $c_{nj}$ and summing over $j$ gives $\sqrt{3/4\pi}\sqrt{12\pi}=3$. The projection is therefore $3iB_nR_n\,\hat{\mathbf K}\cdot\hat{\mathbf r}/\sqrt\Omega$. It has the same angular form as the plane wave, and orthogonalization merely replaces

$$j_1(Kr)\;\longrightarrow\;u_K(r)=j_1(Kr)-\sum_nB_n(K)R_n(r).$$

**Q.** Show me the angular integral. I want to see where the sign comes from.

**A.** The operator $\mathbf L=-i\mathbf r\times\nabla$ does not act on functions of $r$ alone. For a fixed vector $\mathbf a$,

$$\mathbf L(\mathbf a\cdot\hat{\mathbf r})=\frac1r(-i\,\mathbf r\times\mathbf a)=-i\,\hat{\mathbf r}\times\mathbf a .$$

The average of $\hat r_j\hat r_k$ used above then gives

$$\int d\Omega_r\,(\hat{\mathbf K}\cdot\hat{\mathbf r})\,\mathbf L(\hat{\mathbf K}'\cdot\hat{\mathbf r})
=-i\frac{4\pi}{3}\hat{\mathbf K}\times\hat{\mathbf K}'.$$

The two plane-wave prefactors give $(3i)^*(3i)=9$, and $\mathbf S=\boldsymbol\sigma/2$ gives one half. Since $9\cdot\tfrac12\cdot\tfrac{4\pi}{3}=6\pi$,

$$\langle\mathbf K|(1-P)H_{so}(1-P)|\mathbf K'\rangle_{p}
=-\frac{6\pi i}{\Omega}\,\boldsymbol\sigma\cdot(\hat{\mathbf K}\times\hat{\mathbf K}')
\int\xi\,u_Ku_{K'}r^2dr .$$

The minus sign belongs to the order "row $\mathbf K$, column $\mathbf K'$". Exchanging the vectors reverses the cross product, and complex conjugation reverses $-i$, so the matrix is Hermitian. A real coefficient in place of $-i$ would break this.

**Q.** You still have the plane-wave pieces in $u_K$. What justifies keeping the core-core term alone?

**A.** Near the nucleus $\xi$ grows roughly as $r^{-3}$, and there the core functions are much larger than $j_1$. Replacing $u_K$ by $-\sum_nB_nR_n$ leaves

$$\langle\mathbf K|PH_{so}P|\mathbf K'\rangle_p
=-\frac{6\pi i}{\Omega}\sum_{nn'}\zeta_{nn'}B_n(K)B_{n'}(K')\,
\boldsymbol\sigma\cdot(\hat{\mathbf K}\times\hat{\mathbf K}'),$$

$$\zeta_{nn'}=\int\xi R_nR_{n'}r^2dr .$$

For germanium I took the core functions from nonrelativistic Hartree-Fock for Ge$^{4+}$. The field in $\xi$ is that of the nucleus and the core charge; this screening is the Coulomb part of the two-electron spin-orbit term. Its exchange and spin-other-orbit parts are left out; they would lower the p-shell parameters $\zeta_{2p,2p}$ and $\zeta_{3p,3p}$ by about 3%. At $K=K'=|\mathbf G_{111}|=1.923$ Å$^{-1}$, with the field kept inside half a bond length, the full radial integral is 1.012 times the core-core one. The dropped terms are thus about 1% there.

**Q.** That tests the truncation, but not whether orthogonalization gives the coupling of a real valence orbital.

**A.** A single 4p electron outside the frozen Ge$^{4+}$ core tests this. Its orbital can be computed in a full Gaussian basis, and again from five smooth Gaussians made orthogonal to 2p and 3p. Both energies are $-34.386$ eV. Direct integration of $\xi$ over the full orbital gives 0.192 eV, while the core-core terms of the smooth calculation give 0.188 eV. The latter is 2% lower. The exact figure depends on which Gaussians count as smooth: in this basis, for largest exponents between 0.5 and 15 bohr$^{-2}$ it ranges from 2% below to 3% above the direct value. In this ion, then, nearly all the valence coupling is carried by the core components that orthogonality imposes.

**Q.** Why consider p cores alone? Germanium has s and d cores as well.

**A.** An s core contributes nothing because $\mathbf L$ annihilates it. A spherical $\xi$ does not mix different $l$. For a general shell, expansion in spherical harmonics gives

$$\langle c_m|\mathbf K\rangle=\frac{4\pi i^l}{\sqrt\Omega}B(K)Y_{lm}^*(\hat{\mathbf K}),$$

with $j_l$ in place of $j_1$ in $B$. The core-core term then contains

$$(4\pi)^2\sum_{mm'}Y_{lm}(\hat{\mathbf K})\langle m|\mathbf L|m'\rangle Y^*_{lm'}(\hat{\mathbf K}').$$

The sum over $m$ is $\mathbf L$ acting on $Y_{lm'}(\hat{\mathbf K})$. The addition theorem turns the remaining sum into a Legendre polynomial:

$$4\pi(2l+1)\,\mathbf L_{\hat K}P_l(\hat{\mathbf K}\cdot\hat{\mathbf K}')
=-4\pi i(2l+1)P_l'(\hat{\mathbf K}\cdot\hat{\mathbf K}')\,\hat{\mathbf K}\times\hat{\mathbf K}'.$$

With the one half from spin, the prefactor is $-2\pi i(2l+1)P_l'$. For $l=1$ this is $-6\pi i$ again. For $l=2$ it is $-30\pi i\,\hat{\mathbf K}\cdot\hat{\mathbf K}'$, so a d core has an extra angular factor and does not fit the simple form.

I tested both cases by three-dimensional integration of the overlaps and explicit $\mathbf L$ matrices, for $\mathbf K=(0.7,-0.4,0.9)$ and $\mathbf K'=(-0.3,1.1,0.5)$ in atomic units. Relative to the largest matrix entry, the differences were $5.5\times10^{-6}$ for 3p and $2.1\times10^{-9}$ for 3d.

**Q.** The familiar expression has $\mathbf K\times\mathbf K'$, not unit vectors. Where do the lengths come from?

**A.** From $j_1(Kr)\simeq Kr/3$, valid when $K$ times the core radius is small:

$$B_n(K)\simeq\frac{K M_n}{3},\qquad M_n=\int R_nr^3dr .$$

The factors $K$ and $K'$ join the unit vectors and make $\mathbf K\times\mathbf K'$. At larger $K$ the growth slows. For the 3p shell I keep that effect in

$$b(K)=\frac{3B_{3p}(K)}{KM_{3p}},\qquad b(0)=1 .$$

At $|\mathbf G_{111}|$, $b=0.841$. This value is good to about 2%: $M_{3p}$ weights the tail of the core function, and a Gaussian basis with more diffuse p functions raises it by 2.4% and gives $b=0.822$; other core bases move it the other way, up to $b=0.85$, while $B_{3p}$ itself changes by 0.2% or less. A constant coefficient is therefore a small-$K$ limit, and it is already imperfect for the shortest nonzero reciprocal vectors.

**Q.** A crystal of the diamond type has two atoms per cell. Does the phase not spoil the expression?

**A.** It supplies a structure factor. Moving an atom to $\mathbf R$ multiplies the element by $e^{-i(\mathbf K-\mathbf K')\cdot\mathbf R}$. With $\mathbf K=\mathbf k+\mathbf G$ and $\mathbf K'=\mathbf k+\mathbf G'$, the difference is $\mathbf G-\mathbf G'$. Equal atoms at $\pm\boldsymbol\tau$, with $\boldsymbol\tau=(a/8)(1,1,1)$, add to $2\cos[(\mathbf G-\mathbf G')\cdot\boldsymbol\tau]$. For one 3p shell,

$$\boxed{\;\langle\mathbf K|H_{so}|\mathbf K'\rangle=-i\mu\,b(K)b(K')\cos[(\mathbf G-\mathbf G')\cdot\boldsymbol\tau]\;
\boldsymbol\sigma\cdot(\mathbf K\times\mathbf K')\;}$$

$$\mu_{3p}=\frac{12\pi}{\Omega}\,\zeta_{3p,3p}\left(\frac{M_{3p}}{3}\right)^2 .$$

The factor $12\pi$ is $2\times6\pi$. With different atoms, as in zinc blende, the two strengths differ and a sine term remains as well.

**Q.** You kept 3p and ignored 2p. Its spin-orbit parameter is much larger.

**A.** It is: $\zeta_{2p,2p}=20.3$ eV against $\zeta_{3p,3p}=2.67$ eV. But the 2p shell is compact and overlaps little with a smooth wave. At $|\mathbf G_{111}|$, in atomic units, $B_{2p}=0.0159$ and $B_{3p}=0.2414$. The mixed parameter is $\zeta_{2p,3p}=-7.11$ eV. It is negative because both outer moments $M_n$ are chosen positive, while the 3p function changes sign on the way in. The three contributions to $\sum\zeta_{nn'}B_nB_{n'}$ are

$$2.669(0.2414)^2=0.1555,$$
$$2(-7.107)(0.0159)(0.2414)=-0.0546,$$
$$20.285(0.0159)^2=0.0051 .$$

Their sum is 0.106, or 68% of the 3p term. At this wave number the inner shell lowers the coupling by about a third, which is not negligible. The factor depends on $K$: it is 0.56 at $G^2=11$ and 0.34 at $G^2=24$ in units of $(2\pi/a)^2$. As $K\to0$ the ratio $M_{2p}/M_{3p}=0.0592$ gives 0.71, but that limit rests on the tails of the core functions and is not converged: other core bases put it between 0.62 and 0.74.

**Q.** Then how can one parameter be enough?

**A.** If $\zeta_{nn'}$ were a product $s_ns_{n'}$, the core sum would factor into $A(K)A(K')$ with $A=\sum_ns_nB_n$. The measure of this is

$$\frac{\zeta_{2p,3p}^2}{\zeta_{2p,2p}\zeta_{3p,3p}}=0.93,$$

which would be 1 for a perfect product. The core sum is thus nearly separable, and at small $K$ its strength is one number in any case. The empirical form takes the $K$ dependence from 3p and lets $\mu$ absorb the 2p correction and the normalization. This is an approximation in shape, and from here on $\mu$ is a fitted quantity.

**Q.** How does this matrix become a split-off gap?

**A.** Without spin-orbit coupling the valence top at $\Gamma$ is an orbital triplet. At each tetrahedral site the triplet transforms like $p_x,p_y,p_z$. With matching axes, symmetry requires $\langle c_j|\phi_i\rangle$ to be proportional to $\delta_{ij}$, with equal magnitude on the two equivalent atoms. Let $C$ be the 3p content of one $\phi_i$, summed over both atoms. Within the triplet,

$$H_{so}\to\zeta_{3p,3p}\,C\,\mathbf L\cdot\mathbf S,\qquad
\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right].$$

For $j=3/2$ the bracket is $15/4-11/4=1$, so $\mathbf L\cdot\mathbf S=1/2$. For $j=1/2$ it is $3/4-11/4=-2$, so the value is $-1$. The quartet lies above the doublet by

$$\Delta=\frac32\,\zeta_{3p,3p}\,C .$$

In this order the quartet rises by $\Delta/3$ and the doublet falls by $2\Delta/3$. If $C$ vanished, so would the gap in this model, however large the core splitting.

**Q.** Put in germanium.

**A.** I choose a lattice constant of 5.66 Å and local form factors of $-3.13$, 0.14 and 0.82 eV at $G^2=3$, 8 and 11 in units of $(2\pi/a)^2$. These are model inputs, not precise data. The basis has 137 plane waves at $\Gamma$. The computed 3p content is $C=0.0475$, so the core term without any fit gives

$$\Delta=1.5\times2.669\times0.0475=0.190\ \text{eV}.$$

Diagonalizing the full matrix with the same 3p term gives 0.192 eV. The 1% difference comes from coupling to states outside the triplet. Including 2p lowers the result to 0.130 eV, a factor 0.68, in line with the estimate at $|\mathbf G_{111}|$.

**Q.** The measured gap is more than twice 0.13 eV. Has the derivation failed?

**A.** The unfitted crystal estimate has failed quantitatively. The rough measured size is 0.29 eV, or 2.2 times the 2p-plus-3p value. Normalization would raise that value by a factor of just 1.05 from the p-core content, or 1.06 when the 3d content of the triplet, 0.012, is included. My conjecture is that the main fault lies in the empirical $\phi$. Its form factors are chosen for energies, and nothing forces $(1-P)\phi$ to be the true valence state near the nucleus. In the 4p test, where $\phi$ does come from the orthogonalized problem, the core-core terms recovered the direct integral of the same $\xi$. That test does not compare with experiment: its splitting $1.5\times0.192=0.29$ eV is itself below the roughly 0.35 eV measured for the ion, so a smaller part of the deficit may lie in the nonrelativistic frozen-core model. The derivation fixes the matrix structure; it does not make the local form factors supply the right core amplitude.

**Q.** So you fit. What is the result?

**A.** The 3p core gives $\mu_{3p}=0.00732$ eV Å$^2$. Since the gap is nearly linear in $\mu$, a first estimate is

$$\mu\simeq0.00732\times\frac{0.29}{0.1919}=0.0111\ \text{eV Å}^2 .$$

Solving with the full matrix gives

$$\mu=0.0110\ \text{eV Å}^2,\qquad \Delta=0.290\ \text{eV}.$$

This is 1.50 times the bare 3p value. Both $\mu$ values scale with $M_{3p}^2$ and are good to about 5%: the more diffuse core basis gives 0.0077 and 0.0115 eV Å$^2$. The ratio 1.50, the product $\mu b^2$ and the 3p gap do not change with the core basis, and the 2p-plus-3p gap moves by about 0.001 eV. They depend more on the choice of core. A Ge$^{2+}$ core gives unfitted gaps of 0.199 and 0.135 eV and a ratio of 1.45; a scalar-relativistic Ge$^{4+}$ core gives 0.203 and 0.137 eV and a ratio of 1.42. Between two $\{111\}$ waves the energy scale, before the factors for angle and structure, is

$$\mu K^2b^2=0.01101\times1.923^2\times0.8413^2=0.029\ \text{eV}.$$

This is not an estimate of the gap, which is a weighted sum over all pairs of waves in the triplet, longer ones included.

The quartet rises by 0.094 eV and the doublet falls by 0.196 eV. Dividing the same gap in the ratio 1:2 would give 0.097 and 0.193 eV. The mean of the six levels is therefore lowered by about 0.003 eV. Spin-orbit coupling has zero trace inside the triplet, so this shift of the mean must come from states outside it.

**Q.** One parameter fitted to one number proves little. Does it say anything about another point of the zone?

**A.** At L, the top valence states form an orbital doublet with p-like components perpendicular to $[111]$. Within this pair the component of $\mathbf L$ along $[111]$ alone has matrix elements, with eigenvalues $\pm1$. If the effective coupling is $\lambda\mathbf L\cdot\mathbf S$, the energies are $\pm\lambda/2$ and the splitting is $\lambda$. At $\Gamma$ it is $3\lambda/2$. Equal $\lambda$ at the two points would give a ratio of $2/3$.

With $\mu$ held at its fitted value, diagonalization gives 0.191 eV at L, a ratio of 0.66. The rough measured size is 0.2 eV. This supports the transfer of $\mu$ between the two points, though it does not test every feature of the matrix.

**Q.** Could I simplify further and set $b=1$?

**A.** Not with the same $\mu$: the gap would become 0.445 eV, about 50% too large. The figure is only indicative: with the more diffuse core basis it is 0.47 eV, and it has not converged with the plane-wave cutoff. With the same $\mu$ it grows from 0.445 eV at cutoff 24 to 0.48 eV at 36 and 0.59 eV at 52, in units of $(2\pi/a)^2$. An element between two $\{111\}$ waves grows by the factor $1/b^2=1/0.8413^2=1.41$, and elements with longer wave vectors grow by more, since $b$ is smaller there. One could refit $\mu$ with $b=1$, but its value would then belong to that form and to that basis.

The other corrections are smaller. Adding the unfitted 3d term changes the gap by $-0.004$ eV. Raising the cutoff from 24 to 36 $(2\pi/a)^2$, with $\mu$ and the form factors fixed, gives 0.288 eV. At that cutoff and beyond, $C$ is 0.047, the rise of the quartet is about 0.0925 eV and the fall of the doublet about 0.195 eV; the L splitting and the band gaps move by about 0.003 eV at most.

**Q.** How close is this model to the germanium an engineer would use?

**A.** The lattice constant is an input and the split-off gap is fitted, so neither tests the model. The band gaps do, and they are only roughly right. With spin-orbit coupling, the model's direct gap at $\Gamma$ is 1.16 eV, where the real one is roughly 0.8 eV at room temperature. From the valence top to the conduction level at L it gives 0.87 eV, against roughly 0.7 eV. The form factors should be refitted together with $\mu$ before such gaps are used. At 300 K the Boltzmann factor for a hole at the split-off edge, relative to the valence top, is $1.3\times10^{-5}$. In unstrained, nondegenerate material few holes sit there in equilibrium.

A germanium layer can be strained, which breaks the cubic symmetry assumed here. A small shear strain splits the quartet into two pairs at $\pm\delta/2$. It has no first-order effect on the $j=1/2$ doublet, because a traceless second-rank perturbation has no matrix elements within $j=1/2$. The distance from the valence top to the split-off level therefore grows by $\delta/2$ when $\delta\ll\Delta$. A chosen splitting $\delta=0.02$ eV would move it from 0.29 to 0.30 eV. The rule fails for strongly strained layers: at $\delta=0.1$ eV, roughly 1% biaxial strain, mixing of the doublet with the quartet makes the growth 0.07 to 0.08 eV, depending on the sign of the strain, instead of 0.05 eV. The hydrostatic part of a layer's strain is not treated here. The numerical output below lists the values for unstrained germanium; the overlaps $B_n$ in it are in atomic units.

## Computed results

```
Input lattice constant (rough): 5.66 angstrom
Input form factor, G^2=3 (2pi/a)^2 (rough): -3.13 eV
Input form factor, G^2=8 (2pi/a)^2 (rough): 0.14 eV
Input form factor, G^2=11 (2pi/a)^2 (rough): 0.82 eV
Fit target, split-off gap (rough): 0.29 eV
Plane waves at Gamma: 137
Core level 2p: -1307.1 eV
Core level 3p: -189.0 eV
zeta 2p-2p: 20.285 eV
zeta 3p-3p: 2.669 eV
zeta 2p-3p: -7.107 eV
zeta 3d: 0.2307 eV
Separability zeta23^2/(zeta22 zeta33): 0.933
Moment ratio M_2p/M_3p: 0.0592
Angular law, relative error, p core: 5.5e-06
Angular law, relative error, d core: 2.1e-09
Ge3+ 4p energy, full basis: -34.386 eV
Ge3+ 4p energy, smooth basis plus core: -34.386 eV
Ge3+ 4p zeta, direct integral: 0.1916 eV
Ge3+ 4p zeta, core-core terms: 0.1881 eV
Wave number |G111|: 1.923 1/angstrom
B_2p at |G111|: 0.0159
B_3p at |G111|: 0.2414
b at |G111|: 0.8413
Full/core-core radial integral at |G111|: 1.0122
3p content of smooth valence triplet: 0.04750
2p content of smooth valence triplet: 0.000210
Unfitted gap, 3p only, diagonalized: 0.1919 eV
Unfitted gap, 3p only, 1.5*zeta*content: 0.1901 eV
Unfitted gap, 2p and 3p: 0.1298 eV
mu from 3p core, unfitted: 0.00732 eV angstrom^2
mu fitted: 0.01101 eV angstrom^2
Ratio fitted/unfitted mu: 1.503
Fitted split-off gap: 0.2900 eV
Rise of quartet: 0.0940 eV
Fall of doublet: 0.1960 eV
Valence splitting at L, same mu: 0.1912 eV
Ratio of L to Gamma splitting: 0.659
Direct gap at Gamma without spin-orbit: 1.252 eV
Direct gap at Gamma with spin-orbit: 1.158 eV
Gap from Gamma to L with spin-orbit: 0.874 eV
Neglected: change of gap from 3d core: -0.00419 eV
Neglected: gap if b=1 at same mu: 0.4450 eV
Neglected: gap at cutoff 36 (2pi/a)^2, same mu: 0.2876 eV
Neglected: normalization factor 1/(1-content): 1.0501
Split-off Boltzmann factor at 300 K: 1.34e-05
```
